# Why empty 4f states lower the gap but barely change permittivity

**Q:** I compare two oxides with similar densities. One has empty 4f states 3 eV above the oxygen 2p valence band, and its gap is half that of the other. I expected a much larger electronic permittivity. Why need that not follow?

**A:** Because the two quantities ask different things of the spectrum. The gap asks where the first empty state lies. The permittivity asks how far all the electrons shift in a field, and each transition contributes according to its strength and its energy. A new state can answer the first question alone if its transition is weak.

**Q:** Can you derive that weighting?

**A:** Take $N$ valence electrons in volume $V$, with the ions clamped. Let $X=\sum_i x_i$ be the sum of their positions along the field, and let $F$ be the macroscopic field inside the solid. The perturbation is $eFX$. Second-order perturbation theory lowers the ground-state energy by

$$e^2F^2\sum_j\frac{|X_{j0}|^2}{E_j},$$

where $E_j$ is the excitation energy of state $j$. For a linear dielectric with electronic susceptibility $\chi=\varepsilon-1$, the same lowering is $\tfrac12\varepsilon_0\chi VF^2$. Equating the two gives

$$\chi=\frac{2e^2}{\varepsilon_0V}\sum_j\frac{|X_{j0}|^2}{E_j}.$$

Now define $C=\hbar^2/2m$ and the oscillator strength per electron,

$$f_j=\frac{E_j|X_{j0}|^2}{NC}.$$

Substituting $|X_{j0}|^2=NCf_j/E_j$ supplies a second power of $E_j$ in the denominator. With $n=N/V$ and $2C=\hbar^2/m$,

$$\varepsilon-1=E_p^2\sum_j\frac{f_j}{E_j^2},\qquad E_p^2=\frac{\hbar^2ne^2}{\varepsilon_0m}.$$

The energy $E_p$ is the valence plasma energy.

**Q:** What fixes the total strength?

**A:** A commutator does. Potentials that depend only on positions commute with $X$, so only the kinetic energy contributes:

$$[H,X]=-\frac{i\hbar}{m}\sum_ip_i,\qquad [X,[H,X]]=\frac{N\hbar^2}{m}=2NC.$$

Written out, the double commutator is $2XHX-X^2H-HX^2$. Its ground-state average is $2\sum_jE_j|X_{j0}|^2$. Hence $\sum_jE_j|X_{j0}|^2=NC$, which means $\sum_jf_j=1$.

Applying this to the valence electrons alone is an approximation, since it treats the cores as inert. In what follows, "total" means the strength of the O 2s and 2p electrons.

**Q:** So where does the gap enter?

**A:** The optical gap is the lowest $E_j$ with $f_j>0$, however small that $f_j$ is. A state with no strength at all would still lower the gap for adding an electron, but dipole absorption would not reveal it.

To see the effect on permittivity, describe the host by a mean energy $E_0$, defined through $\varepsilon_{\rm host}-1=E_p^2/E_0^2$. Let a 4f transition at $E_f$ take a share $s$ of the strength, drawn evenly from the host spectrum. Then

$$\varepsilon-1=(1-s)\frac{E_p^2}{E_0^2}+s\frac{E_p^2}{E_f^2}.$$

Subtracting the host value leaves

$$\delta\varepsilon=sE_p^2\left(\frac1{E_f^2}-\frac1{E_0^2}\right).$$

The low energy does favour the 4f transition, by a factor $(E_0/E_f)^2$ over an equal share of host strength. The question is whether $s$ is small enough to withstand that factor.

**Q:** Put in numbers for one thousandth of the strength at 3 eV.

**A:** I take a model host with 16 valence electrons in 0.035 nm³, a gap of 6 eV and an electronic permittivity of 4.5. The electron density is $16/0.035=457$ nm⁻³, which gives $E_p=25.1$ eV. The mean host energy is

$$E_0=\frac{25.1}{\sqrt{4.5-1}}=13.4\ \text{eV},$$

far above the 6 eV edge. The 4f term by itself is

$$\frac{0.001\times25.1^2}{3^2}=0.070.$$

The host loses $0.001\times3.5=0.0035$, so $\delta\varepsilon=0.067$. The permittivity rises from 4.50 to 4.57, or 1.5%, while the gap falls from 6 to 3 eV. The amplification factor is 20, but twenty times one thousandth is still only 2% of the host susceptibility.

If the strength came from the host's 6 eV edge instead, the net change would be 0.053. A share of about 0.007, drawn evenly, would be needed for a 10% rise.

**Q:** I had used the rule that $\varepsilon-1$ varies as the inverse square of the gap.

**A:** With the density fixed, that rule gives $1+3.5\times(6/3)^2=15$. It assumes that the mean energy $E_0$ falls in proportion to the edge, as if the whole spectrum had moved down. Here one thousandth of the strength has moved and the rest has stayed where it was.

**Q:** Does it matter that the 4f band has some width?

**A:** Only modestly here. Every transition in a band that starts at $E_f$ has $1/E^2\le1/E_f^2$, so the 4f term cannot exceed $sE_p^2/E_f^2$. For strength spread evenly from 3.0 to 3.2 eV, the average is

$$\frac1{0.2}\int_{3.0}^{3.2}\frac{dE}{E^2}=\frac1{3.0\times3.2}=\frac1{9.6}\ \text{eV}^{-2},$$

in place of $1/9$. With a continuous host spectrum that starts at 6 eV and has the same $E_0$, the net change is 0.062 instead of 0.067.

**Q:** Your formula takes the strength as given. Does a Hamiltonian with a real extra state behave this way?

**A:** A one-electron, one-dimensional model shows it. A broad well has its first excitation at 6 eV. I add a narrow well 0.568 nm away and tune its depth so that the first excitation lies at 3 eV. The distance was chosen to give this transition a strength of 0.001. The polarizability, found from the ground-state energy in a small applied field, changes by 0.2%.

Next I move the narrow well to 0.448 nm and retune its depth to hold the gap at 3 eV. The strength becomes 0.023 and the polarizability is now 5.3% above that of the host well. The gap is the same in both cases, so the gap cannot account for the difference. In each case the sum over states agrees with the finite-field polarizability to within 0.2%.

The formula for $\delta\varepsilon$ gives the trend and the rough size here, but not the exact values. The mean energy of this host well is close to 6 eV, so an even draw of strength would raise the polarizability by about $3s$, or 0.3% and 7% in the two cases. The actual changes are smaller because the formula holds the host energies fixed, while the narrow well pushes the 6 eV transition up, by 0.004 eV and 0.053 eV. That shift lowers the polarizability by about 0.13% and 1.7%. An uneven draw of strength could not explain the shortfall, since 98% of the host strength already lies in this lowest transition.

**Q:** Then why should *narrow* 4f states be weak? I can imagine a narrow line that absorbs strongly.

**A:** So can I, and narrowness alone guarantees nothing. The link appears when the width comes from hybridisation with oxygen. The 4f orbital is compact and overlaps little with O 2p, and this small overlap limits both quantities.

Consider a chain of alternating p and f orbitals with period $a$, level separation $\Delta$ and nearest-neighbour hopping $t$. Both orbitals are odd along the chain, so with suitable phases the two hoppings from a site have the same sign. Their sum couples the Bloch states by $2t\cos(ka/2)$. The upper band is

$$E_f(k)=\frac\Delta2+\sqrt{\frac{\Delta^2}4+4t^2\cos^2\frac{ka}2}\simeq\Delta+\frac{4t^2}\Delta\cos^2\frac{ka}2 .$$

To leading order in $t/\Delta$ its width is $W=4t^2/\Delta$. The lower band is pushed down from zero by the same amount. At $ka=\pi$ the coupling vanishes, so the gap stays at $\Delta$ whatever the value of $t$.

**Q:** And the strength?

**A:** Put a p orbital at the origin, with f neighbours at $\pm a/2$. To first order, the occupied orbital contains each neighbour with amplitude $-t/\Delta$. I neglect position matrix elements between different unmixed orbitals. The dipole element to the right-hand f orbital is then $-(t/\Delta)(a/2)$. The small p part that this f orbital acquires at the origin adds nothing, because $x=0$ there. The left-hand neighbour gives the same magnitude, so

$$\sum|x|^2=2\left(\frac{ta}{2\Delta}\right)^2=\frac{t^2a^2}{2\Delta^2}.$$

Forming Bloch states redistributes these squared elements but preserves their sum, and to this order every transition energy is $\Delta$. Multiplying by $\Delta/C$ gives the strength per p electron:

$$f_p=\frac{t^2a^2}{2\Delta C}=\frac{Wa^2}{8C}.$$

The last step used $t^2=W\Delta/4$. In this two-orbital chain, width and strength are proportional at fixed $a$. In a real solid, other bands and direct f–f hopping also affect the width, so the coefficient is only a guide to the order of magnitude.

**Q:** How narrow must the band be to match your one thousandth?

**A:** The 16 valence electrons belong to two oxygens. Suppose that only one of them is part of such a chain, so that two of the 16 electrons occupy its p orbital along the field, and take $a=0.5$ nm. Diagonalising an open chain of 80 cells gives a share of 0.001 at $t=0.086$ eV. The width is then about $4\times0.086^2/3=0.0099$ eV, or 10 meV. Doubling $t$ multiplies the width by 3.96 and the strength by 3.94, close to the leading-order factor of 4. If both oxygens were part of such chains, the share at a given $t$ would double, and the width that matches one thousandth would halve to about 5 meV.

This is only the hybridisation width. Level splittings or disorder can broaden the observed feature without adding strength, so the 0.2 eV band I used earlier does not conflict with it.

**Q:** What if the hybridisation is stronger?

**A:** Then the explanation fails while the band still looks narrow. At $t=0.4$ eV the chain has a width of 0.20 eV and a gap of 3 eV, but the 4f share is 0.020. Its contribution to the permittivity is 1.3, against a host susceptibility of 3.5. What you need to know is the strength, and a narrow peak on an energy axis does not supply it. The integrated absorption does, provided the refractive index is included when it is converted to a strength.

**Q:** Could we disagree about what "one thousandth" means?

**A:** Yes, and the answer would change. If the total includes the cores, with 88 electrons per formula unit as in HfO₂, the same fraction represents 5.5 times more strength. The 4f term becomes 0.39.

A second ambiguity concerns local fields. I defined strength through the macroscopic response, which already includes them. Suppose instead that the 0.070 is an addition to the bare local polarizability term, in a host that obeys the Clausius–Mossotti relation

$$\varepsilon=\frac{1+2y}{1-y},\qquad y=\frac{\varepsilon-1}{\varepsilon+2}.$$

Here $y$ is one third of the local polarizability term, which is the density of polarizable units times their polarizability, divided by $\varepsilon_0$. The host has $y=3.5/6.5=0.538$. Adding $0.070/3$ raises the permittivity by 0.35, with the host polarizability held fixed.

**Q:** I measure refractive index with light. Is the change still small there?

**A:** Not necessarily, if the photon energy is close to the transition. At photon energy $\hbar\omega$, the static factor $2/E_j$ is replaced by

$$\frac1{E_j-\hbar\omega}+\frac1{E_j+\hbar\omega}=\frac{2E_j}{E_j^2-(\hbar\omega)^2}.$$

Without damping, $1/E_f^2$ therefore becomes $1/[E_f^2-(\hbar\omega)^2]$. For a sharp line at 3 eV, the 4f term at a photon energy of 2.5 eV is 0.23, about three times its static value.

**Q:** How does all this sit beside a real gate oxide?

**A:** The host numbers are in the rough regime of HfO₂, whose gap is near 6 eV and whose total static permittivity is around 20. HfO₂ has filled 4f states, so the empty band here is hypothetical and the result is not a prediction for that material. If the lattice contribution is held fixed, the change of 0.067 is 0.3% of a total of 20. In a real comparison the cation, structure and lattice response change as well, and they can hide such a difference.

A gate field matters less. At 5 MV/cm the energy shift across the 0.25 nm p–f distance is 0.125 eV. Even if every transition were lowered by that amount, the 4f term would rise only from 0.070 to 0.076 at fixed strength. At fixed hopping the strength grows too, the term varies as $t^2/\Delta^3$, and it would reach 0.080. The assumption to check is weak hybridisation, and the case of $t=0.4$ eV shows the cost: a contribution of 1.3. The share of one thousandth is a chosen value, not that of a known oxide. With absorption coefficient $\alpha$ and refractive index $n_r$, the sum rule gives $\hbar c\int n_r\alpha\,dE=\tfrac{\pi}{2}sE_p^2$ over the 4f feature. One thousandth spread over 1 eV with $n_r=2.2$ means an absorption of only about $2\times10^4$ cm⁻¹. An absorption of $3\times10^5$ cm⁻¹ over 1.5 eV with $n_r=2.5$ means a share near 0.02, the strong case. An oxide such as CeO₂, which absorbs strongly above its edge, should not be assumed to lie in the weak case. For a rare-earth oxide with empty 4f states in its gap, I would therefore measure the absorption strength before assuming that the permittivity is unaffected. The values used here are collected in the numerical output below.

## Table of computed values

```
MODEL OXIDE (round values, rough HfO2 regime)
valence electrons per formula unit: 16
volume per formula unit: 0.035 nm^3
host gap: 6 eV
host electronic permittivity: 4.5
4f transition energy: 3 eV
4f share of valence strength: 0.001
valence electron density: 457.1 nm^-3
plasma energy: 25.11 eV
mean host energy E_0: 13.42 eV
low-energy amplification (E_0/E_f)^2: 20.01
gross 4f term: 0.07004
net change, strength taken evenly from host: 0.06654
net change, strength taken at host edge: 0.05253
new electronic permittivity: 4.567
relative change of permittivity: 1.48 %
permittivity from false gap scaling: 15
share for a 10% rise in permittivity: 0.00676
4f band width in spectrum test: 0.2 eV
net change from continuous spectrum: 0.06216
ONE-ELECTRON TWO-WELL TEST
gap without narrow well: 6 eV
gap with narrow well: 3 eV
far well distance: 0.568 nm
far well strength: 0.001
far well polarizability change: 0.205 %
near well distance: 0.448 nm
near well strength: 0.0227
near well polarizability change: 5.33 %
P-F CHAIN
chain period: 0.5 nm
hopping that gives the chosen share: 0.086 eV
4f band width at that hopping: 9.83 meV
width ratio on doubling hopping: 3.96
strength ratio on doubling hopping: 3.94
strong hopping: 0.4 eV
gap at strong hopping: 3 eV
4f width at strong hopping: 200 meV
share at strong hopping: 0.0198
gross 4f term at strong hopping: 1.31
NEGLECTED EFFECTS AND OTHER CONVENTIONS
all electrons per formula unit: 88
gross term if total means all electrons: 0.385
change if share is of local polarizability: 0.346
photon energy near transition: 2.5 eV
4f term at that photon energy: 0.229
applied field: 5 MV/cm
largest p-f energy shift in field: 0.125 eV
gross term with gap lowered by that shift: 0.0763
assumed total static permittivity: 20
net change relative to total: 0.333 %
```
